# Ferroelectric switching in two dimensions with constant nucleation and overlapping domains: a numerical check

```python
"""Two-dimensional ferroelectric switching with overlapping circular domains.

Result under test: unswitched fraction q(t) = exp(-pi J v^2 t^3 / 3).
J: nucleation rate per unswitched area and time; v: domain-wall speed;
t: time since the field was applied. Nuclei start with zero radius.
The growth model works in um and us; other parts also use other units.
The independent side is a Monte Carlo growth on a periodic square. For q(t)
and the nucleus density, nuclei are admitted only where the film is still
unswitched. The cover, hexagon, edge and seed values use all candidates,
including phantoms (candidates born in switched area), so they do not test
whether phantoms can be included without changing the result.
Material parameters are rough or chosen values for a lithium niobate film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

rng = np.random.default_rng(24681)

# Inputs of the example
J = 1.0e-4                 # nuclei / (um^2 us)
v = 0.010                  # um / us
side = 100.0               # um
thickness_nm = 600.0
field = 0.40               # MV/cm
polarization = 75.0        # uC/cm^2

tau = (3 / (np.pi * J * v**2)) ** (1 / 3)
t_half = tau * np.log(2) ** (1 / 3)


def unswitched(t):
    return np.exp(-np.pi * J * v**2 * t**3 / 3)


def real_nuclei(birth, pos, delay):
    """Indices of candidates born in area that is still unswitched."""
    kept = np.empty(len(birth), dtype=int)
    count = 0
    for k in range(len(birth)):
        old = kept[:count]
        gap = np.abs(pos[old] - pos[k])
        gap = np.minimum(gap, side - gap)
        dist = np.sqrt((gap**2).sum(axis=1))
        if np.all(birth[old] + delay(dist) > birth[k]):
            kept[count] = k
            count += 1
    return kept[:count]


def check(samples, prediction, max_error):
    """Compare a run average with theory, using the scatter between runs."""
    samples = np.asarray(samples, dtype=float)
    mean = samples.mean()
    error = samples.std(ddof=1) / np.sqrt(len(samples))
    assert error < max_error, (error, max_error)
    assert abs(mean - prediction) < 4.5 * error, (mean, prediction, error)
    return mean, error


# Monte Carlo growth
runs, points, t_end = 60, 1000, 900.0
times = np.array([200.0, 300.0, 400.0, 500.0, 600.0])
seed_density = J * tau / 3     # doubles the exponent at t = tau
q_runs, density_runs, cover_runs, single_runs = [], [], [], []
hex_runs, edge_runs, seed_runs = [], [], []
phantom_shift, slowing_shift = 0.0, 0.0

for run in range(runs):
    number = rng.poisson(J * side**2 * t_end)
    birth = np.sort(rng.uniform(0, t_end, number))
    pos = rng.uniform(0, side, (number, 2))
    probe = rng.uniform(0, side, (points, 2))
    open_x = np.abs(probe[:, 0, None] - pos[:, 0])
    open_y = np.abs(probe[:, 1, None] - pos[:, 1])
    wrap_x = np.minimum(open_x, side - open_x)
    wrap_y = np.minimum(open_y, side - open_y)
    dist = np.sqrt(wrap_x**2 + wrap_y**2)
    arrival = birth + dist / v
    first_all = arrival.min(axis=1)

    real = real_nuclei(birth, pos, lambda d: d / v)
    first_real = arrival[:, real].min(axis=1)
    phantom_shift = max(phantom_shift, np.abs(first_real - first_all).max())
    q_runs.append([(first_real > t).mean() for t in times])
    density_runs.append(len(real) / side**2)

    covers = (arrival <= t_half).sum(axis=1)
    cover_runs.append(covers.mean())
    single_runs.append((covers == 1).mean())

    # Hexagons whose flat sides advance at speed v
    hex_dist = np.maximum(wrap_x, 0.5 * wrap_x + np.sqrt(0.75) * wrap_y)
    hex_runs.append(((birth + hex_dist / v).min(axis=1) > t_half).mean())

    # Same nuclei, but no domains entering through the electrode edge
    first_open = (birth + np.sqrt(open_x**2 + open_y**2) / v).min(axis=1)
    edge_runs.append((first_open > t_half).mean()
                     - (first_all > t_half).mean())

    # Extra seeds already present when the field is applied
    seeds = rng.uniform(0, side, (rng.poisson(seed_density * side**2), 2))
    gap = np.abs(probe[:, None, :] - seeds)
    gap = np.minimum(gap, side - gap)
    first_seed = (np.sqrt((gap**2).sum(axis=2)) / v).min(axis=1, initial=1e9)
    seed_runs.append((np.minimum(first_seed, first_all) > tau).mean())

    # Radius growing as the square root of age: phantoms can overtake
    if run < 5:
        slow_scale = v**2 * tau
        slow_real = real_nuclei(birth, pos, lambda d: d**2 / slow_scale)
        slow_arrival = birth + dist**2 / slow_scale
        shift = slow_arrival[:, slow_real].min(axis=1) - slow_arrival.min(axis=1)
        slowing_shift = max(slowing_shift, shift.max())

q_runs = np.array(q_runs)
q_checks = [check(q_runs[:, i], unswitched(t), 0.012)
            for i, t in enumerate(times)]
assert phantom_shift < 1e-8 * tau
assert slowing_shift > 0.01 * tau
K_400 = np.pi * J * v**2 * 400.0**3 / 3
assert abs(q_checks[2][0] - (1 - K_400)) > 10 * q_checks[2][1]
final_density = J * tau * gamma(4 / 3)
density_mc, density_err = check(density_runs, final_density, 0.001)
cover_mc, cover_err = check(cover_runs, np.log(2), 0.02)
single_mc, single_err = check(single_runs, 0.5 * np.log(2), 0.01)
q_hex = np.exp(-2 * np.sqrt(3) / np.pi * np.log(2))
hex_mc, hex_err = check(hex_runs, q_hex, 0.012)
q_seed = np.exp(-2)
seed_mc, seed_err = check(seed_runs, q_seed, 0.01)

# Electrode edge: candidates missing from the cone of a point at distance h
reach = v * t_half


def missing_nuclei(h):
    def segment(r):
        return (r**2 * np.arccos(min(1.0, h / r))
                - h * np.sqrt(max(0.0, r**2 - h**2)))
    return J / v * quad(segment, h, reach)[0]


edge_excess = 4 / side * quad(
    lambda h: 0.5 * np.expm1(missing_nuclei(h)), 0, reach)[0]
edge_mc, edge_err = check(edge_runs, edge_excess, 0.002)

# Switching current, from a numerical derivative and from the formula
charge_nC = 2 * polarization * (side * 1e-4) ** 2 * 1e3
grid = np.linspace(1.0, 900.0, 90001)
rate = -np.gradient(unswitched(grid), grid)
t_peak = (2 / 3) ** (1 / 3) * tau
peak_uA = charge_nC * 3 * t_peak**2 / tau**3 * np.exp(-2 / 3) * 1e3
assert abs(grid[rate.argmax()] - t_peak) < 0.1
assert abs(charge_nC * rate.max() * 1e3 / peak_uA - 1) < 1e-5
voltage = field * 1e6 * thickness_nm * 1e-7
series_ohm = 50.0
drop_mV = peak_uA * series_ohm * 1e-3

# Finite nucleus radius, and time for a nucleus to cross the film
nucleus_nm = 5.0
r0 = nucleus_nm * 1e-3
K_radius = J * quad(lambda s: np.pi * (r0 + v * s) ** 2, 0, t_half)[0]
K_closed = np.pi * J * ((r0 + v * t_half) ** 3 - r0**3) / (3 * v)
assert abs(K_radius / K_closed - 1) < 1e-9
q_radius = np.exp(-K_radius)
forward_ratio = 10.0
crossing_us = thickness_nm * 1e-3 / (forward_ratio * v)

# Field spread between large patches; J and v both follow exp(-E_a/E)
activation_field = 4.0     # MV/cm
spread = 0.03
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()


def patch_tau(z):
    local = field * (1 + spread * z)
    return tau * np.exp(activation_field / local - activation_field / field)


def q_spread(t):
    return np.sum(weights * np.exp(-(t / patch_tau(nodes)) ** 3))


def spread_time(level):
    return brentq(lambda t: q_spread(t) - level, 1.0, 5000.0)


t_mid = spread_time(0.5)
step = 1e-4
exponent = (np.log(-np.log(q_spread(t_mid * np.exp(step))))
            - np.log(-np.log(q_spread(t_mid * np.exp(-step))))) / (2 * step)
draws = rng.standard_normal(200000)
sampled = np.exp(-(t_mid / patch_tau(draws)) ** 3)
assert abs(sampled.mean() - 0.5) < 4.5 * sampled.std() / np.sqrt(len(draws))
assert exponent < 2.95
t10 = tau * (-np.log(0.9)) ** (1 / 3)
t90 = tau * np.log(10) ** (1 / 3)
width_ratio = t90 / t10
width_ratio_spread = spread_time(0.1) / spread_time(0.9)

# Temperature of use, one activation energy for J and v
barrier_eV, T_cold, T_warm = 0.5, 300.0, 310.0
kB_eV = const.k / const.e
time_factor = np.exp(-barrier_eV / kB_eV * (1 / T_cold - 1 / T_warm))

# Heat 2 P E released evenly during tau at the surface of a thick substrate
heat_capacity = 3.0        # J/(cm^3 K)
diffusivity = 0.01         # cm^2/s
heat_density = 2 * polarization * field      # J/cm^3
heat_area = heat_density * thickness_nm * 1e-7
tau_s = tau * 1e-6
heating = 2 * heat_area / (heat_capacity * np.sqrt(np.pi * diffusivity * tau_s))
heating_quad = quad(lambda s: heat_area / tau_s / (
    heat_capacity * np.sqrt(np.pi * diffusivity * s)), 0, tau_s)[0]
assert abs(heating / heating_quad - 1) < 1e-6

# Depolarizing field: Gaussian formula against SI boundary conditions
permittivity, screening_nm = 30.0, 0.01
P_SI = polarization * 1e-2
P_gauss = P_SI * 10 * const.c * 1e-4
E_gauss = 4 * np.pi * P_gauss / (permittivity + thickness_nm / screening_nm)
depolarizing = E_gauss * const.c * 1e-6 * 1e-6       # MV/cm
matrix = np.array([[permittivity, -1.0], [thickness_nm, screening_nm]])
E_film = np.linalg.solve(matrix, [-P_SI / const.epsilon_0, 0.0])[0]
assert abs(-E_film * 1e-8 / depolarizing - 1) < 1e-6
depol_rate = np.exp(activation_field / field
                    - activation_field / (field + depolarizing))

# Breakdown margin and tunnelling through a triangular barrier
breakdown = 1.0            # MV/cm
tunnel_eV = 1.0
phi, force = tunnel_eV * const.e, const.e * field * 1e8
tunnel = 4 * np.sqrt(2 * const.m_e) * phi**1.5 / (3 * const.hbar * force)
width = phi / force
# The integral is kept dimensionless so that quad's absolute tolerance works
shape_integral = quad(lambda u: np.sqrt(1 - u), 0, 1)[0]
action = 2 * width * np.sqrt(2 * const.m_e * phi) / const.hbar * shape_integral
assert abs(action / tunnel - 1) < 1e-6

print(f"Nucleation rate J: {J:.1e} per um2 per us")
print(f"Wall speed v: {v*1e3:.1f} nm/us")
print(f"Electrode side: {side:.0f} um; film: {thickness_nm:.0f} nm")
print(f"Field: {field:.2f} MV/cm; voltage: {voltage:.1f} V")
print(f"Polarization: {polarization:.0f} uC/cm2")
print(f"Time constant tau: {tau:.1f} us = {tau*1e-3:.4f} ms")
print(f"Half-switching time: {t_half:.1f} us = {t_half*1e-3:.4f} ms")
print(f"10% and 90% switched: {t10:.1f} and {t90:.1f} us")
print(f"Free domain radius at half time: {reach:.3f} um")
print(f"Monte Carlo: {runs} runs, {points} probe points each")
print("t (us): K, 1-K, exp(-K), Monte Carlo +- standard error")
for t, (mean, error) in zip(times, q_checks):
    K = np.pi * J * v**2 * t**3 / 3
    print(f"{t:.0f}: {K:.4f}, {1-K:.4f}, {np.exp(-K):.4f}, "
          f"{mean:.4f} +- {error:.4f}")
print(f"Largest arrival shift by phantoms: {phantom_shift:.1e} us")
print(f"Same, growth slowing with age: {slowing_shift:.1f} us")
print(f"Mean cover at half time, phantoms included: {np.log(2):.4f}; "
      f"MC {cover_mc:.4f} +- {cover_err:.4f}")
print(f"Covered exactly once, phantoms included: {0.5*np.log(2):.4f}; "
      f"MC {single_mc:.4f} +- {single_err:.4f}")
print(f"Final nucleus density: {final_density:.5f} per um2; "
      f"MC {density_mc:.5f} +- {density_err:.5f}")
print(f"Nuclei under electrode, edge effects neglected: {final_density*side**2:.0f}")
print(f"Switched charge: {charge_nC:.2f} nC")
print(f"Peak current: {peak_uA:.2f} uA at {t_peak:.1f} us")
print("Neglected effects (unswitched fraction at half time is 0.5)")
print(f"Hexagons: {q_hex:.4f}; MC {hex_mc:.4f} +- {hex_err:.4f}")
print(f"Edge excess: {edge_excess:.5f}; MC {edge_mc:.5f} +- {edge_err:.5f}")
print(f"Nucleus radius {nucleus_nm:.0f} nm: fraction {q_radius:.4f}")
print(f"Seeds at t=0: {seed_density:.5f} per um2")
print(f"Fraction at tau, without and with seeds: {np.exp(-1):.4f}, "
      f"{q_seed:.4f}")
print(f"MC with seeds: {seed_mc:.4f} +- {seed_err:.4f}")
print(f"Film crossing at {forward_ratio:.0f} v: {crossing_us:.1f} us")
print(f"Activation field: {activation_field:.1f} MV/cm; "
      f"field spread (std): {100*spread:.0f}%")
print(f"Exponent at half switching with spread: {exponent:.3f}")
print(f"t90/t10 uniform, spread: {width_ratio:.3f}, {width_ratio_spread:.3f}")
print(f"Time factor {T_cold:.0f} to {T_warm:.0f} K, "
      f"{barrier_eV:.1f} eV: {time_factor:.3f}")
print(f"Heat capacity: {heat_capacity:.1f} J/(cm3 K); "
      f"diffusivity: {diffusivity:.2f} cm2/s")
print(f"Heat released: {heat_density:.1f} J/cm3; rise: {heating:.3f} K")
print(f"Drop in {series_ohm:.0f} ohm: {drop_mV:.3f} mV")
print(f"Permittivity: {permittivity:.0f}; screening: {screening_nm:.2f} nm")
print(f"Depolarizing field: {depolarizing:.4f} MV/cm")
print(f"Activated-rate factor from that field: {depol_rate:.3f}")
print(f"Field / rough breakdown field ({breakdown:.1f} MV/cm): "
      f"{field/breakdown:.2f}")
print(f"Tunnelling exponent, {tunnel_eV:.1f} eV, free mass: {tunnel:.1f}")
print("all good")
```

Running it gives:

```
Nucleation rate J: 1.0e-04 per um2 per us
Wall speed v: 10.0 nm/us
Electrode side: 100 um; film: 600 nm
Field: 0.40 MV/cm; voltage: 24.0 V
Polarization: 75 uC/cm2
Time constant tau: 457.1 us = 0.4571 ms
Half-switching time: 404.5 us = 0.4045 ms
10% and 90% switched: 215.9 and 603.6 us
Free domain radius at half time: 4.045 um
Monte Carlo: 60 runs, 1000 probe points each
t (us): K, 1-K, exp(-K), Monte Carlo +- standard error
200: 0.0838, 0.9162, 0.9196, 0.9184 +- 0.0017
300: 0.2827, 0.7173, 0.7537, 0.7533 +- 0.0031
400: 0.6702, 0.3298, 0.5116, 0.5147 +- 0.0038
500: 1.3090, -0.3090, 0.2701, 0.2719 +- 0.0035
600: 2.2619, -1.2619, 0.1041, 0.1039 +- 0.0025
Largest arrival shift by phantoms: 0.0e+00 us
Same, growth slowing with age: 403.5 us
Mean cover at half time, phantoms included: 0.6931; MC 0.6927 +- 0.0073
Covered exactly once, phantoms included: 0.3466; MC 0.3449 +- 0.0032
Final nucleus density: 0.04082 per um2; MC 0.04102 +- 0.00018
Nuclei under electrode, edge effects neglected: 408
Switched charge: 15.00 nC
Peak current: 38.57 uA at 399.3 us
Neglected effects (unswitched fraction at half time is 0.5)
Hexagons: 0.4657; MC 0.4667 +- 0.0039
Edge excess: 0.00995; MC 0.01000 +- 0.00051
Nucleus radius 5 nm: fraction 0.4987
Seeds at t=0: 0.01524 per um2
Fraction at tau, without and with seeds: 0.3679, 0.1353
MC with seeds: 0.1356 +- 0.0024
Film crossing at 10 v: 6.0 us
Activation field: 4.0 MV/cm; field spread (std): 3%
Exponent at half switching with spread: 2.366
t90/t10 uniform, spread: 2.796, 3.638
Time factor 300 to 310 K, 0.5 eV: 0.536
Heat capacity: 3.0 J/(cm3 K); diffusivity: 0.01 cm2/s
Heat released: 60.0 J/cm3; rise: 0.633 K
Drop in 50 ohm: 1.929 mV
Permittivity: 30; screening: 0.01 nm
Depolarizing field: 0.0141 MV/cm
Activated-rate factor from that field: 1.406
Field / rough breakdown field (1.0 MV/cm): 0.40
Tunnelling exponent, 1.0 eV, free mass: 170.8
all good
```
